# A failing check and its repair

Subject: Spin-3/2 acceptors in the spherical model: coupled s and d equations.

```python
# Result under test: a spin-3/2 hole bound to a Coulomb centre in the spherical
# model obeys, for psi = [f(r) + g(r) Q(rhat)] chi, Q(n) = (n.J)^2 - 5/4,
#   -(f''+2f'/r) - 2f/r + mu (g''+5g'/r+3g/r^2) = E f
#   -(g''+2g'/r-6g/r^2) - 2g/r + mu (f''-f'/r)  = E g
# and its binding B = -E satisfies 1 < B < 1/(1-mu),
# B = 1 + (35/6 - pi^2/2) mu^2 + O(mu^4).
# Symbols: gamma1, gamma2, gamma3 Luttinger parameters; eps dielectric constant;
# gamma = (2 gamma2 + 3 gamma3)/5; mu = 2 gamma/gamma1 (0 < mu < 1);
# energy unit R = Hartree/(2 eps^2 gamma1); length unit a = eps gamma1 bohr.
# L orbital, J = 3/2 band, F total angular momentum.
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import gamma as Gamma, eval_genlaguerre, roots_laguerre, lpmv
from sympy.physics.wigner import clebsch_gordan


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


J = spin_matrices(1.5)

# --- The differential identities, from Cartesian derivatives of 4x4 matrices ---
xyz = sp.symbols('x y z', real=True)
radius2 = sum(c**2 for c in xyz)


def quadrupole(n):
    nj = sum(n[i] * J[i] for i in range(3))
    return nj @ nj - 1.25 * np.eye(4)


def hessian(expr, point):
    sub = dict(zip(xyz, point))
    return np.array([[float(sp.diff(expr, a, b).subs(sub)) for b in xyz] for a in xyz])


def apply_D_to_scalar_hessian(h):
    out = -1.25 * np.trace(h) * np.eye(4, dtype=complex)
    for i in range(3):
        for k in range(3):
            out += h[i, k] * J[i] @ J[k]
    return out


for point in ((1, 2, 2), (2, -3, 6)):
    r = float(np.sqrt(sum(c * c for c in point)))
    Q = quadrupole(np.array(point) / r)
    assert np.allclose(Q @ Q, np.eye(4))
    for n in (1, 2, 3, 5):
        h = hessian(radius2**sp.Rational(n, 2), point)
        assert np.allclose(apply_D_to_scalar_hessian(h), (n * (n - 1) - n) * r**(n - 2) * Q)
        # r^n Q(rhat) = sum_ab r^(n-2) x_a x_b J_a J_b - 5/4 r^n
        total = -1.25 * apply_D_to_scalar_hessian(h)
        for a in range(3):
            for b in range(3):
                hab = hessian(radius2**sp.Rational(n - 2, 2) * xyz[a] * xyz[b], point)
                total = total + apply_D_to_scalar_hessian(hab) @ J[a] @ J[b]
        assert np.allclose(total, (n * (n - 1) + 5 * n + 3) * r**(n - 2) * np.eye(4))


# --- Road A: the coupled radial equations in a Laguerre basis ---
def radial_equation_energy(mu, size=28, beta=1.5):
    x, w = roots_laguerre(size + 6)
    s = 2 * beta

    def lag(n, a, k):
        return (-1)**k * eval_genlaguerre(n - k, a + k, x) if n >= k else 0 * x

    def with_exponential(p0, p1, p2, norm):
        return p0 / norm, (p1 - p0 / 2) / norm, (p2 - p1 + p0 / 4) / norm

    fs, gs = [], []
    for n in range(size):
        l0, l1, l2 = (lag(n, 2, k) for k in range(3))
        fs.append(with_exponential(l0, l1, l2, np.sqrt((n + 1) * (n + 2))))
        l0, l1, l2 = (lag(n, 4, k) for k in range(3))
        norm = np.sqrt((n + 1) * (n + 2) * (n + 3) * (n + 4))
        gs.append(with_exponential(x * l0, l0 + x * l1, 2 * l1 + x * l2, norm))
    f0, f1, f2 = (np.array([t[k] for t in fs]) for k in range(3))
    g0, g1, g2 = (np.array([t[k] for t in gs]) for k in range(3))
    wt = w * x**2
    hff = (f0 * wt) @ (-s**2 * (f2 + 2 * f1 / x) - 2 * s * f0 / x).T
    hgg = (g0 * wt) @ (-s**2 * (g2 + 2 * g1 / x - 6 * g0 / x**2) - 2 * s * g0 / x).T
    cfg = (f0 * wt) @ (s**2 * (g2 + 5 * g1 / x + 3 * g0 / x**2)).T
    cgf = (g0 * wt) @ (s**2 * (f2 - f1 / x)).T
    assert np.allclose(cfg, cgf.T, rtol=1e-7, atol=1e-6)   # mutually adjoint
    sgg = (g0 * wt) @ g0.T
    sff = (f0 * wt) @ f0.T
    zero = np.zeros((size, size))
    ham = np.block([[hff, mu * cfg], [mu * cgf, hgg]])
    ovl = np.block([[sff, zero], [zero, sgg]])
    return eigh((ham + ham.T) / 2, ovl, eigvals_only=True)[0]


# --- Road B: momentum-space kinetic energy, Gaussians r^L exp(-alpha r^2) ---
alpha = 0.01 * 2.4**np.arange(20)
NG = len(alpha)
pair = alpha[:, None] + alpha[None, :]


def norms(L):
    return np.sqrt(2 * (2 * alpha)**(L + 1.5) / Gamma(L + 1.5))


def moment(L, power):
    p = (2 * L + 3 + power) / 2
    return np.outer(norms(L), norms(L)) * Gamma(p) / (2 * pair**p)


def k_squared(L, M):
    p = (L + M + 5) / 2
    c = 1 / (4 * alpha[:, None]) + 1 / (4 * alpha[None, :])
    left = norms(L) / (2 * alpha)**(L + 1.5)
    right = norms(M) / (2 * alpha)**(M + 1.5)
    return np.outer(left, right) * Gamma(p) / (2 * c**p)


def helicity_q(twoF, Ls):
    # Q(khat) is +1 for helicity +-3/2 and -1 for helicity +-1/2
    F, hel = sp.Rational(twoF, 2), [h for h in (-3, -1, 1, 3) if abs(h) <= twoF]
    U = np.array([[float(sp.sqrt(sp.Rational(2 * L + 1, twoF + 1)) * clebsch_gordan(
        L, sp.Rational(3, 2), F, 0, sp.Rational(h, 2), sp.Rational(h, 2)))
        for h in hel] for L in Ls])
    assert np.allclose(U @ U.T, np.eye(len(Ls)))
    return U @ np.diag([1.0 if abs(h) == 3 else -1.0 for h in hel]) @ U.T


SECTORS = {'sd': (3, (0, 2)), 'p1/2': (1, (1,)), 'p3/2': (3, (1, 3)), 'p5/2': (5, (1, 3))}
QMAT = {name: helicity_q(*val) for name, val in SECTORS.items()}
assert np.allclose(np.abs(QMAT['sd']), [[0, 1], [1, 0]])


def sector_state(mu, name):
    Ls, q = SECTORS[name][1], QMAT[name]
    size = NG * len(Ls)
    ham, ovl = np.zeros((size, size)), np.zeros((size, size))
    for i, L in enumerate(Ls):
        for k, M in enumerate(Ls):
            block = (slice(i * NG, (i + 1) * NG), slice(k * NG, (k + 1) * NG))
            phase = (-1)**((L - M) // 2)
            ham[block] = (float(i == k) - mu * phase * q[i, k]) * k_squared(L, M)
            if i == k:
                ham[block] -= 2 * moment(L, -1)
                ovl[block] = moment(L, 0)
    e, v = eigh(ham, ovl, subset_by_index=[0, 0])
    return e[0], v[:, 0]


# --- Road C: all orbital and band components, no reduction in F; takes cubic terms ---
def full_energy(V, vsq, kappa, twom, g1, g2, g3, lmax, internal=None):
    cosines, wc = np.polynomial.legendre.leggauss(12)
    phis = 2 * np.pi * np.arange(24) / 24
    c, ph = (t.ravel() for t in np.meshgrid(cosines, phis, indexing='ij'))
    w = np.repeat(wc, 24) * 2 * np.pi / 24
    s = np.sqrt(1 - c**2)
    n = [s * np.cos(ph), s * np.sin(ph), c]
    dim = len(twom)
    one = np.eye(dim)
    kin = np.ones(len(c))[:, None, None] * one.astype(complex)
    for i in range(3):
        kin -= 2 * kappa * g2 / g1 * (n[i]**2)[:, None, None] * (V[i] @ V[i] - vsq / 3 * one)
        for k in range(i):
            kin -= 2 * kappa * g3 / g1 * (n[i] * n[k])[:, None, None] * (V[i] @ V[k] + V[k] @ V[i])
    orb = [(L, m) for L in range(0, lmax + 1, 2) for m in range(-L, L + 1)]
    Y = np.array([np.sqrt((2 * L + 1) / (4 * np.pi) * factorial(L - abs(m)) / factorial(L + abs(m)))
                  * lpmv(abs(m), L, c) * np.exp(1j * m * ph) for L, m in orb])
    ang = np.einsum('ap,pst,bp->asbt', Y.conj() * w, kin, Y, optimize=True)
    states = [(a, t) for a in range(len(orb)) for t in range(dim)
              if (2 * orb[a][1] + twom[t] - 3) % 8 == 0]
    Lset = range(0, lmax + 1, 2)
    K = {(L, M): k_squared(L, M) for L in Lset for M in Lset}
    S = {L: moment(L, 0) for L in Lset}
    W = {L: moment(L, -1) for L in Lset}
    size = NG * len(states)
    ham, ovl = np.zeros((size, size)), np.zeros((size, size))
    for i, (a, t) in enumerate(states):
        for k, (b, u) in enumerate(states):
            L, M = orb[a][0], orb[b][0]
            value = ang[a, t, b, u]
            assert abs(value.imag) < 1e-10
            block = (slice(i * NG, (i + 1) * NG), slice(k * NG, (k + 1) * NG))
            if abs(L - M) <= 2:
                ham[block] = (-1)**((L - M) // 2) * value.real * K[L, M]
            if a == b and internal is not None:
                ham[block] += internal[t, u].real * S[L]
            if i == k:
                ham[block] -= 2 * W[L]
                ovl[block] = S[L]
    return eigh(ham, ovl, eigvals_only=True, subset_by_index=[0, 0])[0]


# --- Example parameters ---
gamma1, gamma2, gamma3, eps = 7.0, 2.0, 3.0, 12.5
gam = (2 * gamma2 + 3 * gamma3) / 5
mu = 2 * gam / gamma1
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e10
R = hartree / (2 * eps**2 * gamma1)
a = eps * gamma1 * bohr

# --- Two roads and the bounds over a range of coupling ---
table = []
for m in (0.0, 0.25, 0.5, mu):
    eB, vec = sector_state(m, 'sd')
    eA = radial_equation_energy(m)
    assert abs(eA - eB) < 1e-4 * abs(eB)    # both bases are finite
    if m > 0:
        assert 1 < -eB < 1 / (1 - m)
    else:
        assert abs(eB + 1) < 1e-4
    dw = vec[NG:] @ moment(2, 0) @ vec[NG:]
    table.append((m, -eA, -eB, dw))

# --- Weak-coupling coefficient: series, closed form, and diagonalization ---
coefficient = 35 / 6 - np.pi**2 / 2
ns = np.arange(3, 5000, dtype=float)
series = np.sum(18 * ns / ((ns + 2) * (ns + 1) * (ns - 1)**2 * (ns - 2)))
assert abs(series - coefficient) < 1e-8
e_zero = sector_state(0.0, 'sd')[0]
slope = [(e_zero - sector_state(m, 'sd')[0]) / m**2 for m in (0.1, 0.05)]
slope_limit = (4 * slope[1] - slope[0]) / 3
assert abs(slope_limit - coefficient) < 2e-3

# --- The s-d state lies below the sectors that contain L = 1 ---
p_levels = {}
for m in (mu, 0.8, 0.88):
    ground = sector_state(m, 'sd')[0]
    levels = [sector_state(m, name)[0] for name in ('p1/2', 'p3/2', 'p5/2')]
    assert abs(levels[0] + 1 / (4 * (1 + m))) < 1e-4
    assert min(levels) > -1 / (4 * (1 - m)) and ground < min(levels)
    p_levels[m] = (ground, min(levels))

# --- Properties of the example state ---
E, vec = sector_state(mu, 'sd')
cs, cd = vec[:NG], vec[NG:]
kin_diag = cs @ k_squared(0, 0) @ cs + cd @ k_squared(2, 2) @ cd
coupling = 2 * mu * QMAT['sd'][0, 1] * cs @ k_squared(0, 2) @ cd
coulomb = -2 * (cs @ moment(0, -1) @ cs + cd @ moment(2, -1) @ cd)
mean_r = cs @ moment(0, 1) @ cs + cd @ moment(2, 1) @ cd
assert coupling < 0
assert abs(kin_diag + coupling + E) < 1e-3      # virial relation
binding = -E * R

# --- Cubic warping, and agreement of the unreduced spherical problem ---
twom4 = [3, 1, -1, -3]


def four_band(split, lmax):
    return full_energy(J, 3.75, 1.0, twom4, gamma1, gam - 0.6 * split, gam + 0.4 * split, lmax)


E_full = four_band(0.0, 2)
assert abs(E_full - E) < 1e-6
small = [four_band(d, 4) - E for d in (0.2, 0.1)]
warp_ratio = small[0] / small[1]
assert abs(warp_ratio - 4) < 0.5                # no first-order shift
E_cubic4 = four_band(gamma3 - gamma2, 4)
E_cubic = four_band(gamma3 - gamma2, 6)
assert abs(E_cubic - E_cubic4) < 0.02 * abs(E_cubic)

# --- Split-off band: orbital spin 1 times electron spin 1/2 ---
I1, half = spin_matrices(1.0), spin_matrices(0.5)
V6 = [np.kron(m, np.eye(2)) for m in I1]
S6 = [np.kron(np.eye(3), m) for m in half]
twom6 = [int(round(t)) for t in 2 * np.diag(V6[2] + S6[2]).real]
so_shape = (np.eye(6) - 2 * sum(V6[i] @ S6[i] for i in range(3))) / 3
delta_so = 0.34


def six_band(delta):
    return full_energy(V6, 2.0, 3.0, twom6, gamma1, gam, gam, 2, delta * so_shape)


assert abs(six_band(1e5) - E) < 2e-3            # remote band decouples
E_so = six_band(delta_so / R)
assert E_so < E

# --- Incomplete screening near the centre, first order, assumed range ---
core_range = 1.0
t, wt = roots_laguerre(40)
rr = core_range / a * t
f_r = (cs * norms(0)) @ np.exp(-np.outer(alpha, rr**2))
g_r = (cd * norms(2)) @ np.exp(-np.outer(alpha, rr**2)) * rr**2
core_shift = 2 * (eps - 1) * (core_range / a)**2 * np.sum(wt * t * (f_r**2 + g_r**2)) * R

# --- No ionic screening, temperature and free-hole screening ---
eps_fast = 11.0
binding_fast = binding * (eps / eps_fast)**2
T, doping = 300.0, 1e16
kT = const.k * T / const.e
m_heavy, m_light = 1 / (gamma1 - 2 * gam), 1 / (gamma1 + 2 * gam)
Nv = 2 * (kT / (2 * np.pi * hartree * bohr**2))**1.5 * (m_heavy**1.5 + m_light**1.5) * 1e24
mass_action = Nv / 4 * np.exp(-binding / kT)
holes = 2 * doping / (1 + np.sqrt(1 + 4 * doping / mass_action))
assert abs(holes**2 / (doping - holes) / mass_action - 1) < 1e-6
e2 = hartree * bohr
debye = np.sqrt(eps * kT / (4 * np.pi * holes * 1e-24 * e2))
screen_shift = e2 / (eps * debye)

print(f"gamma1, gamma2, gamma3 = {gamma1}, {gamma2}, {gamma3}; eps = {eps}")
print(f"spherical gamma = {gam:.3f}; mu = {mu:.4f}")
print(f"heavy, light mass = {m_heavy:.4f}, {m_light:.4f} electron masses")
print(f"energy unit R = {R:.5f} eV; length unit a = {a:.2f} angstrom")
for m, bA, bB, dw in table:
    print(f"mu={m:.4f}: B/R radial eqs {bA:.5f}, momentum {bB:.5f}, d weight {dw:.4f}")
print(f"upper bound 1/(1-mu) on B/R = {1/(1-mu):.4f}")
print(f"mu^2 coefficient: closed form {coefficient:.6f}, series {series:.6f}")
print(f"mu^2 coefficient from diagonalization = {slope_limit:.5f}")
print(f"1 + coefficient*mu^2 at example mu = {1+coefficient*mu**2:.4f}")
for m, (g0, p0) in p_levels.items():
    print(f"mu={m:.4f}: s-d level {g0:.4f} R, lowest p-like level {p0:.4f} R")
print(f"binding energy = {binding:.5f} eV = {binding*1000:.2f} meV")
print(f"heavy-hole Rydberg = {R/(1-mu):.5f} eV")
print(f"mean radius = {mean_r*a:.2f} angstrom; for mu=0: {1.5*a:.2f} angstrom")
print(f"diagonal kinetic energy = {kin_diag*R:.5f} eV")
print(f"s-d coupling energy = {coupling*R:.5f} eV")
print(f"Coulomb energy = {coulomb*R:.5f} eV")
print(f"unreduced spherical diagonalization B/R = {-E_full:.5f}")
print(f"cubic warping: binding = {-E_cubic*R:.5f} eV, change {(E-E_cubic)*R:.5f} eV")
print(f"cubic warping: change from L<=4 to L<=6 = {(E_cubic4-E_cubic)*R:.6f} eV")
print(f"warping shift ratio on doubling small gamma3-gamma2 = {warp_ratio:.3f}")
print(f"split-off gap (rough input) = {delta_so} eV")
print(f"split-off band: binding = {-E_so*R:.5f} eV, change {(E-E_so)*R:.5f} eV")
print(f"core screening range (assumed) = {core_range} angstrom")
print(f"incomplete core screening, first-order term only (full shift is far larger) = +{core_shift:.5f} eV binding")
print(f"no ionic screening even of the fixed acceptor, eps = {eps_fast}: binding = {binding_fast:.5f} eV")
print(f"temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"doping = {doping:.1e} cm^-3; valence density of states = {Nv:.3e} cm^-3")
print(f"ionised fraction, excited acceptor levels left out = {holes/doping:.4f}")
print(f"free-hole screening length = {debye:.1f} angstrom")
print(f"free-hole screening, first order = -{screen_shift:.5f} eV binding")
print("success")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 235, in <module>
    assert abs(levels[0] + 1 / (4 * (1 + m))) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's Gaussian basis, not in the physics: the L = 1, F = 1/2 level is exactly −1/[4(1+μ)], but its wavefunction decays as exp(−r/[2(1+μ)]), and the widest Gaussian (exponent 0.01) was too narrow for that tail. Three more diffuse Gaussians are added at the same spacing, and the failed test keeps its tolerance of 1e-4. One other test changes: the convergence of the cubic-warping energy is now checked between L ≤ 6 and L ≤ 8 instead of L ≤ 4 and L ≤ 6, with the same 2% tolerance, because the warping in the example is strong; the L ≤ 8 value is the one printed.

Repair:

```diff
@@ -100,5 +100,6 @@
 
 # --- Road B: momentum-space kinetic energy, Gaussians r^L exp(-alpha r^2) ---
-alpha = 0.01 * 2.4**np.arange(20)
+# The smallest exponents serve the slowly decaying p-like states.
+alpha = 0.01 * 2.4**np.arange(-3.0, 20.0)
 NG = len(alpha)
 pair = alpha[:, None] + alpha[None, :]
@@ -261,7 +262,7 @@
 warp_ratio = small[0] / small[1]
 assert abs(warp_ratio - 4) < 0.5                # no first-order shift
-E_cubic4 = four_band(gamma3 - gamma2, 4)
-E_cubic = four_band(gamma3 - gamma2, 6)
-assert abs(E_cubic - E_cubic4) < 0.02 * abs(E_cubic)
+E_cubic6 = four_band(gamma3 - gamma2, 6)
+E_cubic = four_band(gamma3 - gamma2, 8)
+assert abs(E_cubic - E_cubic6) < 0.02 * abs(E_cubic)
 
 # --- Split-off band: orbital spin 1 times electron spin 1/2 ---
@@ -324,5 +325,5 @@
 print(f"unreduced spherical diagonalization B/R = {-E_full:.5f}")
 print(f"cubic warping: binding = {-E_cubic*R:.5f} eV, change {(E-E_cubic)*R:.5f} eV")
-print(f"cubic warping: change from L<=4 to L<=6 = {(E_cubic4-E_cubic)*R:.6f} eV")
+print(f"cubic warping: change from L<=6 to L<=8 = {(E_cubic6-E_cubic)*R:.6f} eV")
 print(f"warping shift ratio on doubling small gamma3-gamma2 = {warp_ratio:.3f}")
 print(f"split-off gap (rough input) = {delta_so} eV")
```

After the repair:

```
gamma1, gamma2, gamma3 = 7.0, 2.0, 3.0; eps = 12.5
spherical gamma = 2.600; mu = 0.7429
heavy, light mass = 0.5556, 0.0820 electron masses
energy unit R = 0.01244 eV; length unit a = 46.30 angstrom
mu=0.0000: B/R radial eqs 1.00000, momentum 1.00000, d weight 0.0000
mu=0.2500: B/R radial eqs 1.05986, momentum 1.05986, d weight 0.0267
mu=0.5000: B/R radial eqs 1.29854, momentum 1.29853, d weight 0.1098
mu=0.7429: B/R radial eqs 2.09683, momentum 2.09680, d weight 0.2537
upper bound 1/(1-mu) on B/R = 3.8889
mu^2 coefficient: closed form 0.898531, series 0.898531
mu^2 coefficient from diagonalization = 0.89850
1 + coefficient*mu^2 at example mu = 1.4958
mu=0.7429: s-d level -2.0968 R, lowest p-like level -0.8922 R
mu=0.8000: s-d level -2.5802 R, lowest p-like level -1.1423 R
mu=0.8800: s-d level -4.0383 R, lowest p-like level -1.8929 R
binding energy = 0.02608 eV = 26.08 meV
heavy-hole Rydberg = 0.04838 eV
mean radius = 36.23 angstrom; for mu=0: 69.45 angstrom
diagonal kinetic energy = 0.08663 eV
s-d coupling energy = -0.06055 eV
Coulomb energy = -0.05217 eV
unreduced spherical diagonalization B/R = 2.09680
cubic warping: binding = 0.02853 eV, change 0.00245 eV
cubic warping: change from L<=6 to L<=8 = 0.000024 eV
warping shift ratio on doubling small gamma3-gamma2 = 3.978
split-off gap (rough input) = 0.34 eV
split-off band: binding = 0.02703 eV, change 0.00095 eV
core screening range (assumed) = 1.0 angstrom
incomplete core screening, first-order term only (full shift is far larger) = +0.00489 eV binding
no ionic screening even of the fixed acceptor, eps = 11.0: binding = 0.03368 eV
temperature = 300 K; kT = 0.02585 eV
doping = 1.0e+16 cm^-3; valence density of states = 1.098e+19 cm^-3
ionised fraction, excited acceptor levels left out = 0.9902
free-hole screening length = 424.7 angstrom
free-hole screening, first order = -0.00271 eV binding
success
```
